## Appendix: Bond breaking by incoherent vibrational ladder climbing in a leaking gate oxide

### Problem

A gate oxide of thickness $t$ = 1.2 nm carries a uniform leakage current density $J$ = 100 A/cm² at $T$ = 300 K. It contains weak bonds, each treated as a truncated harmonic oscillator. Tunnelling electrons and the thermal bath move a bond up and down its vibrational levels one quantum at a time, and a bond that climbs past its last bound level breaks and leaves a defect.

The bond belongs to a model system, and all its parameters are assumed:

| Assumed parameter | Symbol | Value |
|---|---|---|
| Dissociation energy, counted from level 0 | $E_B$ | 1.2 eV |
| Vibrational quantum | $\hbar\omega$ | 0.3 eV |
| Relaxation rate from level 1 to level 0 at zero temperature and zero current | $\gamma$ | 10⁸ s⁻¹ |
| Area through which current acts on one bond | $a$ | 0.1 nm² |
| Excitation probability from level 0 to level 1 per electron crossing $a$ | $f$ | 0.05 |
| Volume density of weak bonds | $n_b$ | 10¹⁹ cm⁻³ |

The parameters are taken as independent of temperature and current. An electron crossing $a$ is assumed to de-excite a bond from level 1 to level 0 with the same probability $f$.

Find

1. the escape rate $R$ per bond, with its derivation;
2. the defect generation rate per unit area, and the number of defects per transmitted electron;
3. the local exponent of $R$ as a function of $J$, and the apparent activation energy;
4. how the answers change at a leakage of 0.01 A/cm², and how $R$ responds at both currents when the temperature is raised to 350 K.

### Solution

#### Rates on the ladder

The bound levels are $j=0,1,\dots,N-1$, where

$$N=\frac{E_B}{\hbar\omega}.$$

With the assumed energies, $N$ = 1.2 eV / 0.3 eV = 4. Reaching the energy $N\hbar\omega=E_B$ means escape, without return.

The coupling to both the bath and the electrons is taken as linear in the bond coordinate $x$. For a harmonic oscillator $|\langle j|x|j-1\rangle|^2\propto j$, so the rates between levels $j-1$ and $j$ are $ju$ upwards and $jd$ downwards. The last upward step, from level $N-1$ to escape, is given the harmonic rate $Nu$. Coherences between levels are ignored, so that populations alone enter.

The bath contributes $\gamma n$ to $u$ and $\gamma(n+1)$ to $d$, with the Bose–Einstein occupation

$$n=\frac{1}{e^{\hbar\omega/k_BT}-1}.$$

The current through one bond is $I=Ja$, and $I/q$ electrons cross per unit time, where $q$ is the elementary charge. They contribute

$$s=\frac{fI}{q}=\frac{fJa}{q}$$

to both directions. Hence

$$u=\gamma n+s,\qquad d=\gamma(n+1)+s,\qquad r\equiv\frac{u}{d}<1 .$$

#### Steady escape rate

Let each broken bond be replaced by an intact one in level 0. The populations $p_j$ then become steady, with $\sum_{j=0}^{N-1}p_j=1$, and the net flow through every rung equals the escape rate:

$$R=j\,(u\,p_{j-1}-d\,p_j),\qquad j=1,\dots,N,\qquad p_N=0 .$$

Division by $j\,d\,r^j$ gives

$$\frac{p_{j-1}}{r^{j-1}}-\frac{p_j}{r^j}=\frac{R}{d}\,\frac{1}{j\,r^j}.$$

Summing from $j=k+1$ to $N$ removes all intermediate populations:

$$p_k=\frac{R}{d}\sum_{j=k+1}^{N}\frac{r^{k-j}}{j}.$$

Now sum over $k$ from 0 to $N-1$ and exchange the two sums. The inner sum is geometric,

$$\sum_{k=0}^{j-1}r^{k-j}=\frac{r^{-j}-1}{1-r},$$

and normalisation yields

$$R=\frac{d\,(1-r)}{\displaystyle\sum_{j=1}^{N}\frac{r^{-j}-1}{j}} .$$

For $r\ll1$ the term $j=N$ dominates the denominator, which tends to $r^{-N}/N$. Therefore

$$\boxed{R\simeq N d\,r^N=N u\,r^{N-1}}$$

For $N\ge2$, the next term of the denominator and the factor $1-r$ together multiply this result by

$$1-\frac{2N-1}{N-1}\,r+O(r^2).$$

#### Two limits

**Current-driven climbing.** If $\gamma n\ll s\ll\gamma$ and $n\ll1$, then $u\simeq s$ and $d\simeq\gamma$, so that

$$R\simeq\frac{N s^N}{\gamma^{N-1}}=\frac{N}{\gamma^{N-1}}\left(\frac{fI}{q}\right)^N\propto I^N .$$

**Thermal climbing.** If $s\ll\gamma n$, then $r\simeq n/(n+1)=e^{-\hbar\omega/k_BT}$, and

$$R\simeq N\gamma(n+1)\,e^{-E_B/k_BT}.$$

This is an Arrhenius law in $E_B$, with a prefactor that depends on temperature through $n+1$.

The two contributions to $u$ are equal at the current density

$$J^*=\frac{q\gamma n}{fa}.$$

#### Part 1: escape rate per bond

The current through one bond is

$I=Ja$ = 100 A/cm² × 1.00 × 10⁻¹⁵ cm² = 1.00 × 10⁻¹³ A,

which corresponds to $I/q$ = 6.24 × 10⁵ electrons per second. Multiplication by $f$ gives

$s$ = 3.12 × 10⁴ s⁻¹.

The thermal energy is $k_BT$ = 25.9 meV, so $n$ = 9.12 × 10⁻⁶ and

$\gamma n$ = 912 s⁻¹.

The current thus excites the bond 34.2 times as fast as the bath. The equality point lies at $J^*$ = 2.92 A/cm², below the given leakage.

The sums are $u$ = 3.21 × 10⁴ s⁻¹ and $d$ = 1.0003 × 10⁸ s⁻¹, and their ratio is $r$ = 3.21 × 10⁻⁴. With $N=4$,

$R=4u\,r^3$ = 4 × 3.21 × 10⁴ s⁻¹ × (3.21 × 10⁻⁴)³ = **4.25 × 10⁻⁶ s⁻¹**.

The full sum lowers this value by 0.075 %, in agreement with the correction $-\tfrac{7}{3}r$ for $N=4$. The mean waiting time per bond is $1/R$ = 2.35 × 10⁵ s.

The current-driven limit $4s^4/\gamma^3$ gives 3.79 × 10⁻⁶ s⁻¹. It is smaller because it omits the thermal part of $u$, which enters almost as the fourth power.

#### Part 2: defects per area and per electron

The oxide contains $n_bt$ weak bonds per unit area:

$n_bt$ = 10¹⁹ cm⁻³ × 1.20 × 10⁻⁷ cm = 1.20 × 10¹² cm⁻².

While the density of intact weak bonds stays at $n_b$, defects appear at the rate

$$G=n_b\,t\,R ,$$

which gives $G$ = **5.10 × 10⁶ cm⁻² s⁻¹**.

The electron flux is $J/q$ = 6.24 × 10²⁰ cm⁻² s⁻¹. The number of defects generated per transmitted electron is therefore

$$P_g=\frac{G}{J/q}=\frac{q\,n_b\,t\,R}{J},$$

or $P_g$ = **8.18 × 10⁻¹⁵**. In the current-driven limit $R\propto J^N$, so $P_g\propto J^{N-1}$: the damage per electron then grows with the current.

#### Part 3: exponent and activation energy

From $\ln R=\ln N+N\ln u-(N-1)\ln d$ and $\partial u/\partial s=\partial d/\partial s=1$, the local exponent is

$$m\equiv\frac{\partial\ln R}{\partial\ln J}=s\left(\frac{N}{u}-\frac{N-1}{d}\right).$$

At 100 A/cm² and 300 K this is $m$ = **3.89**, slightly below $N=4$ because the bath still supplies part of $u$.

The apparent activation energy at fixed current is defined as $E_a=-\partial\ln R/\partial(1/k_BT)$. The occupation obeys

$$-\frac{\partial n}{\partial(1/k_BT)}=\hbar\omega\,n(n+1),$$

and so

$$E_a=\hbar\omega\,\gamma\,n(n+1)\left(\frac{N}{u}-\frac{N-1}{d}\right).$$

The bracket has the unit of time and $\gamma$ that of inverse time, which leaves an energy. The result is $E_a$ = **0.0341 eV**, far below $E_B$ = 1.2 eV. For $s=0$ the same formula reduces to $E_a=E_B+n\hbar\omega$; the second term comes from the prefactor $n+1$.

#### Part 4: lower leakage and higher temperature

At 0.01 A/cm² the electronic rate falls to $s$ = 3.12 s⁻¹, while $\gamma n$ at 300 K is unchanged. The bath now dominates. The exponent drops to $m$ = 0.0136, and the activation energy rises to $E_a$ = 1.20 eV, close to $E_B$.

At 350 K the thermal upward rate is $\gamma n$ = 4790 s⁻¹. Inserting each pair of conditions into $R=4u\,r^3$ gives:

| $J$ (A/cm²) | $T$ (K) | $s$ (s⁻¹) | $\gamma n$ (s⁻¹) | $r$ | $R$ (s⁻¹) |
|---|---|---|---|---|---|
| 100 | 300 | 3.12 × 10⁴ | 912 | 3.21 × 10⁻⁴ | 4.25 × 10⁻⁶ |
| 100 | 350 | 3.12 × 10⁴ | 4790 | 3.60 × 10⁻⁴ | 6.71 × 10⁻⁶ |
| 0.01 | 300 | 3.12 | 912 | 9.16 × 10⁻⁶ | 2.81 × 10⁻¹² |
| 0.01 | 350 | 3.12 | 4790 | 4.79 × 10⁻⁵ | 2.11 × 10⁻⁹ |

Heating from 300 K to 350 K multiplies $R$ by 1.58 at the higher current and by 750 at the lower one. In this model the same bond therefore shows a steep current law with weak temperature dependence when electrons supply the upward steps, and an Arrhenius law with weak current dependence when the bath supplies them.